# Decay of stacking-dependent point-charge interactions between SiC bilayers: a numerical check

```python
"""
Result under test: the stacking-dependent Coulomb energy of rigid Si-C double
layers decays by exp(-G1*c0) per bilayer, with G1 = 4 pi/(sqrt(3) a).
Unit: Si (+q) at height 0, C (-q) directly above at d = 3 c0/4, per cell of area A.
a: lateral lattice constant; c0: bilayer repeat height; lengths in nm.
J_n: energy per cell of two units n bilayers apart, same minus different letter.
K = e^2/(4 pi eps0) in eV nm; q = 1 elementary charge (energies scale as q^2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfc

a, c0 = 0.308, 0.252            # rough 4H-SiC geometry, nm
d = 0.75 * c0
A = np.sqrt(3) / 2 * a**2
K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
G1 = 4 * np.pi / (np.sqrt(3) * a)
decay = np.exp(-G1 * c0)
ideal_decay = np.exp(-4 * np.sqrt(2) * np.pi / 3)

# Reciprocal vectors; real basis vectors enclose 60 degrees, B site = (a1+a2)/3
m = np.arange(-14, 15)
h, k = [x.ravel() for x in np.meshgrid(m, m, indexing="ij")]
norm2 = h**2 + k**2 - h * k
keep = norm2 > 0
h, k, norm2 = h[keep], k[keep], norm2[keep]
G = G1 * np.sqrt(norm2)
cos_shift = np.cos(2 * np.pi * (h + k) / 3)


def coupling(n, eps_perp=1.0, eps_par=1.0, dist=d):
    """J_n in eV from the Fourier series, optionally in a uniaxial dielectric."""
    g = G * np.sqrt(eps_perp / eps_par)
    terms = (1 - cos_shift) / G * 2 * (1 - np.cosh(g * dist)) * np.exp(-g * n * c0)
    return 2 * np.pi * K / A * terms.sum() / np.sqrt(eps_perp * eps_par)


def leading_coupling(n):
    """First-star approximation to J_n in eV."""
    return -2 * np.pi * K / A * 18 / G1 * (np.cosh(G1 * d) - 1) * np.exp(-n * G1 * c0)


def corrugation(n):
    """Potential above Si column minus potential above B site, height n*c0, in V."""
    terms = (1 - cos_shift) / G * (np.exp(G * d) - 1) * np.exp(-G * n * c0)
    return -2 * np.pi * K / A * terms.sum()


# Real-space road: point-charge sums with a wide Gaussian damping, extrapolated
r = np.arange(-210, 211)
u, v = np.meshgrid(r, r, indexing="ij")
top2 = a**2 * (u**2 + v**2 + u * v)
us, vs = u + 1 / 3, v + 1 / 3
hollow2 = a**2 * (us**2 + vs**2 + us * vs)


def direct_difference(z):
    """Sum of 1/distance over a lattice plane, on-top minus hollow, in 1/nm."""
    values = []
    for width in (15 * a, 30 * a):
        s_top = np.sum(np.exp(-top2 / width**2) / np.sqrt(top2 + z**2))
        s_hol = np.sum(np.exp(-hollow2 / width**2) / np.sqrt(hollow2 + z**2))
        values.append(s_top - s_hol)
    return (4 * values[1] - values[0]) / 3


direct_J, direct_V = {}, {}
for n in (1, 2, 3):
    same = direct_difference(n * c0)
    near = direct_difference(n * c0 - d)
    far = direct_difference(n * c0 + d)
    direct_J[n] = K * (2 * same - near - far)
    direct_V[n] = K * (same - near)
    # remaining error: fourth-order term of the damping extrapolation
    assert abs(direct_J[n] / coupling(n) - 1) < 5e-4
    assert abs(direct_V[n] / corrugation(n) - 1) < 5e-4
assert abs(direct_J[3] / direct_J[2] / decay - 1) < 1e-3
assert abs(leading_coupling(2) / direct_J[2] - 1) < 1e-3

# Star sums of the lateral phase factors
stars = {}
for s in (1, 3, 4):
    pick = norm2 == s
    stars[s] = (int(pick.sum()), float(cos_shift[pick].sum()))
assert abs(stars[3][0] - stars[3][1]) < 1e-9
assert abs(stars[1][0] - stars[1][1] - 9) < 1e-9


# Laterally averaged potential from integrating point-charge potentials
def average_potential(z):
    z_si, z_c = abs(z), abs(z - d)

    def ring(p):
        r1, r2 = np.hypot(p, z_si), np.hypot(p, z_c)
        return p * (z_c**2 - z_si**2) / (r1 * r2 * (r1 + r2))
    return 2 * np.pi * K / A * quad(ring, 0, np.inf, limit=200)[0]


step = sc.e * d * 1e-9 / (sc.epsilon_0 * A * 1e-18)
above, above_far, below = [average_potential(z) for z in (2 * c0, 4 * c0, -c0)]
assert abs(above / (-step / 2) - 1) < 1e-6
assert abs(above_far / above - 1) < 1e-6
assert abs((below - above) / step - 1) < 1e-6


# Three-dimensional Ewald road for complete polytypes
def ewald_energy(sequence, eta_a):
    """Coulomb energy per Si-C pair in eV, conducting boundary."""
    eta, count = eta_a / a, len(sequence)
    height = count * c0
    cell = np.array([[a, 0, 0], [a / 2, a * np.sqrt(3) / 2, 0], [0, 0, height]])
    pos, charge = [], []
    for i, letter in enumerate(sequence):
        s = "ABC".index(letter) / 3
        lateral = s * (cell[0] + cell[1])
        for z, q in ((i * c0, 1.0), (i * c0 + d, -1.0)):
            pos.append(lateral + np.array([0, 0, z]))
            charge.append(q)
    pos, charge = np.array(pos), np.array(charge)
    p, t = np.arange(-5, 6), np.arange(-3, 4)
    images = np.array(np.meshgrid(p, p, t)).reshape(3, -1).T @ cell
    delta = pos[:, None] - pos[None]
    dist = np.linalg.norm(delta[:, :, None, :] + images, axis=-1)
    dist[dist < 1e-9] = np.inf
    real = 0.5 * np.einsum("i,j,ijt->", charge, charge, erfc(eta * dist) / dist)
    lmax = int(30 * height / (2 * np.pi * a)) + 1
    index = np.array(np.meshgrid(p, p, np.arange(-lmax, lmax + 1))).reshape(3, -1).T
    index = index[np.any(index != 0, axis=1)]
    wave = index @ (2 * np.pi * np.linalg.inv(cell).T)
    w2 = np.sum(wave**2, axis=1)
    structure = np.abs(np.exp(1j * wave @ pos.T) @ charge)**2
    volume = A * height
    recip = 2 * np.pi / volume * np.sum(np.exp(-w2 / (4 * eta**2)) / w2 * structure)
    self_term = eta / np.sqrt(np.pi) * np.sum(charge**2)
    return K * (real + recip - self_term) / count


def same_fraction(sequence, n):
    N = len(sequence)
    return sum(sequence[i] == sequence[(i + n) % N] for i in range(N)) / N


polytypes = {"3C": "ABC", "2H": "AB", "4H": "ABCB", "6H": "ABCACB"}
E_ewald, E_layer = {}, {}
for name, seq in polytypes.items():
    E_ewald[name] = ewald_energy(seq, 2.0)
    assert abs(E_ewald[name] - ewald_energy(seq, 2.6)) < 1e-8
    E_layer[name] = sum(same_fraction(seq, n) * coupling(n) for n in range(1, 9))
for name in ("2H", "4H", "6H"):
    full = E_ewald[name] - E_ewald["3C"]
    layered = E_layer[name] - E_layer["3C"]
    assert abs(full - layered) < 1e-8
    assert full < 0
J2_ewald = 2 * (E_ewald["2H"] - E_ewald["4H"])
J3_ewald = E_ewald["3C"] - 2 * E_ewald["4H"] + E_ewald["2H"]
ratio_ewald = J3_ewald / J2_ewald
# this combination still contains J_4, a relative error of about one decay factor
assert abs(ratio_ewald / decay - 1) < 5e-3

# Uniaxial dielectric: inverse Fourier integral against the closed exponential
eps_perp, eps_par = 6.5, 6.7    # rough electronic values for 4H-SiC
for e1, e2 in ((1.0, 1.0), (eps_perp, eps_par)):
    g, z = G1 * a, c0 / a
    integral = quad(lambda x: 1 / (e1 * g**2 + e2 * x**2), 0, np.inf,
                    weight="cos", wvar=z, epsabs=1e-12, limit=500)[0] / np.pi
    closed = np.exp(-g * z * np.sqrt(e1 / e2)) / (2 * g * np.sqrt(e1 * e2))
    assert abs(integral / closed - 1) < 1e-5
decay_aniso = np.exp(-G1 * c0 * np.sqrt(eps_perp / eps_par))

# Spherical Gaussian cloud: lateral loss and vertical gain cancel
sigma, gap = 0.03, 2 * c0 - d


def gauss(x):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


lateral = quad(lambda x: gauss(x) * np.cos(G1 * x), -0.3, 0.3, epsabs=1e-12)[0]
vertical = quad(lambda x: gauss(x) * np.exp(-G1 * abs(gap - x)), -0.3, 0.3,
                epsabs=1e-13)[0]
assert abs(lateral / np.exp(-G1**2 * sigma**2 / 2) - 1) < 1e-8
assert abs(lateral * vertical / np.exp(-G1 * gap) - 1) < 1e-7

# Sizes of neglected effects
J2_screened = coupling(2, eps_perp, eps_par)
shift = 0.01
shift_ratio = coupling(2, dist=d - shift) / coupling(2)
msd = 5e-5                     # rough mean-square displacement per axis, nm^2
thermal_bound = np.exp(-G1**2 * msd)

print(f"lattice constant a = {a:.3f} nm (rough 4H-SiC)")
print(f"bilayer height c0 = {c0:.3f} nm (rough 4H-SiC)")
print(f"vertical Si-C distance d = {d:.3f} nm")
print(f"cell area A = {A:.5f} nm^2")
print(f"Coulomb constant K = {K:.5f} eV nm")
print(f"shortest reciprocal vector G1 = {G1:.3f} 1/nm")
print(f"decay length 1/G1 = {1 / G1:.5f} nm")
print(f"exponent G1*c0 = {G1 * c0:.4f}")
print(f"G1*d = {G1 * d:.4f}")
print(f"decay factor per bilayer = {decay:.6f}")
print(f"inverse decay factor = {1 / decay:.1f}")
print(f"c0/a = {c0 / a:.4f}, ideal value = {np.sqrt(2 / 3):.4f}")
print(f"ideal exponent = {-np.log(ideal_decay):.4f}")
print(f"ideal decay factor = {ideal_decay:.6f}")
print(f"inverse ideal decay factor = {1 / ideal_decay:.1f}")
for s, (equal, different) in stars.items():
    print(f"star |G|/G1 = {np.sqrt(s):.3f}: same {equal}, different {different:.1f}")
print(f"average potential above unit = {above:.3f} V")
print(f"average potential below unit = {below:.3f} V")
print(f"potential step across unit = {step:.3f} V")
for n in (1, 2, 3):
    print(f"corrugation at {n} c0, series = {1e3 * corrugation(n):.5g} mV")
for n in (1, 2, 3, 4):
    print(f"J_{n}, series = {1e3 * coupling(n):.5g} meV per pair")
for n in (1, 2, 3):
    print(f"J_{n}, direct sum = {1e3 * direct_J[n]:.5g} meV per pair")
for n in (1, 2):
    print(f"J_{n}, first star only = {1e3 * leading_coupling(n):.5g} meV per pair")
print(f"J_2/J_1, series = {coupling(2) / coupling(1):.6f}")
print(f"J_3/J_2, series = {coupling(3) / coupling(2):.6f}")
print(f"J_3/J_2, direct sum = {direct_J[3] / direct_J[2]:.6f}")
print(f"J_3/J_2 estimate, Ewald energies = {ratio_ewald:.6f}")
print(f"E(3C), Ewald = {E_ewald['3C']:.6f} eV per pair")
for name in ("2H", "4H", "6H"):
    full = 1e3 * (E_ewald[name] - E_ewald["3C"])
    layered = 1e3 * (E_layer[name] - E_layer["3C"])
    print(f"E({name})-E(3C): Ewald {full:.4f}, layers {layered:.4f} meV per pair")
for name, seq in polytypes.items():
    p2, p3, p4 = [same_fraction(seq, n) for n in (2, 3, 4)]
    print(f"{name} same-letter fractions p2, p3, p4 = {p2:.3f}, {p3:.3f}, {p4:.3f}")
print(f"rough permittivities: in-plane {eps_perp}, axial {eps_par}")
print(f"decay factor with anisotropic screening = {decay_aniso:.6f}")
print(f"J_2 with electronic screening = {1e3 * J2_screened:.4f} meV per pair")
print(f"J_2 ratio for {shift:.2f} nm charge-centre shift = {shift_ratio:.4f}")
print(f"rough hot mean-square displacement = {msd:.1e} nm^2")
print(f"J_2 ratio, purely in-plane vibration = {thermal_bound:.4f}")
print("all tests passed")
```

It prints:

```
lattice constant a = 0.308 nm (rough 4H-SiC)
bilayer height c0 = 0.252 nm (rough 4H-SiC)
vertical Si-C distance d = 0.189 nm
cell area A = 0.08215 nm^2
Coulomb constant K = 1.43996 eV nm
shortest reciprocal vector G1 = 23.556 1/nm
decay length 1/G1 = 0.04245 nm
exponent G1*c0 = 5.9361
G1*d = 4.4521
decay factor per bilayer = 0.002642
inverse decay factor = 378.4
c0/a = 0.8182, ideal value = 0.8165
ideal exponent = 5.9238
ideal decay factor = 0.002675
inverse ideal decay factor = 373.8
star |G|/G1 = 1.000: same 6, different -3.0
star |G|/G1 = 1.732: same 6, different 6.0
star |G|/G1 = 2.000: same 6, different -3.0
average potential above unit = -20.814 V
average potential below unit = 20.814 V
potential step across unit = 41.629 V
corrugation at 1 c0, series = -11324 mV
corrugation at 2 c0, series = -24.922 mV
corrugation at 3 c0, series = -0.065833 mV
J_1, series = -11214 meV per pair
J_2, series = -24.632 meV per pair
J_3, series = -0.065066 meV per pair
J_4, series = -0.00017193 meV per pair
J_1, direct sum = -11214 meV per pair
J_2, direct sum = -24.632 meV per pair
J_3, direct sum = -0.065064 meV per pair
J_1, first star only = -9318.8 meV per pair
J_2, first star only = -24.624 meV per pair
J_2/J_1, series = 0.002196
J_3/J_2, series = 0.002642
J_3/J_2, direct sum = 0.002641
J_3/J_2 estimate, Ewald energies = 0.002635
E(3C), Ewald = -12.497280 eV per pair
E(2H)-E(3C): Ewald -24.5667, layers -24.5667 meV per pair
E(4H)-E(3C): Ewald -12.2509, layers -12.2509 meV per pair
E(6H)-E(3C): Ewald -8.1672, layers -8.1672 meV per pair
3C same-letter fractions p2, p3, p4 = 0.000, 1.000, 0.000
2H same-letter fractions p2, p3, p4 = 1.000, 0.000, 1.000
4H same-letter fractions p2, p3, p4 = 0.500, 0.000, 1.000
6H same-letter fractions p2, p3, p4 = 0.333, 0.333, 0.333
rough permittivities: in-plane 6.5, axial 6.7
decay factor with anisotropic screening = 0.002889
J_2 with electronic screening = -4.1665 meV per pair
J_2 ratio for 0.01 nm charge-centre shift = 0.7851
rough hot mean-square displacement = 5.0e-05 nm^2
J_2 ratio, purely in-plane vibration = 0.9726
all tests passed
```
